# The spin-valley peak of phonon-induced relaxation in a silicon dot: verification in Python

```python
"""
Spin relaxation peak of one electron in a silicon dot at the Si/SiO2 interface.

Result under test: the spin-like excited state emits a phonon at the rate
    Gamma_s = Gamma_v(E) * sin(alpha + beta)**2
    tan(2 alpha) = 2 M / (Ez - Ev),   tan(2 beta) = 2 M / (Ez + Ev)
which has a local peak Gamma_v(Ev)/2 at Ez = Ev, of full width 4 M / sqrt(3).
Ez: Zeeman energy, Ev: valley splitting, M: transverse spin-valley coupling,
E: transition energy, Gamma_v(E): phonon emission rate between valley states.
Valley Pauli matrices are tau (upper valley state first), spin ones are sigma.
Energies are in micro-eV in the level problem and in SI units in phonon rates.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

hbar, q_e, k_B = const.hbar, const.e, const.k
UEV = 1e-6 * q_e
MU_B = const.physical_constants["Bohr magneton"][0]

# Rough typical values for a silicon MOS quantum dot
valley_split = 300.0       # micro-eV
coupling = 0.05            # micro-eV
dipole = 1.0e-9            # m, intervalley dipole, in the plane
dot_radius = 8.0e-9        # m, density proportional to exp(-r^2/radius^2)
g_factor = 2.0
temperature = 0.1          # K
density = 2330.0           # kg/m^3
speed_L, speed_T = 9000.0, 5400.0     # m/s
xi_d, xi_u = 5.0 * q_e, 9.0 * q_e     # J, deformation potentials

one = np.eye(2, dtype=complex)
pauli_x = np.array([[0, 1], [1, 0]], dtype=complex)
pauli_y = np.array([[0, -1j], [1j, 0]])
pauli_z = np.diag([1.0, -1.0]).astype(complex)
tau_x, tau_z = np.kron(pauli_x, one), np.kron(pauli_z, one)
sigma_z = np.kron(one, pauli_z)


def bose(energy_uev, temp):
    return 1.0 / np.expm1(energy_uev * UEV / (k_B * temp))


def branch_rates(energy_uev):
    """Closed-form LA and TA valley emission rates at zero temperature, 1/s."""
    common = (energy_uev * UEV)**5 * dipole**2 / (6 * np.pi * density * hbar**6)
    la = (xi_d**2 + 2 * xi_d * xi_u / 5 + 3 * xi_u**2 / 35) / speed_L**7
    ta = (4 * xi_u**2 / 35) / speed_T**7
    return common * la, common * ta


def valley_rate(energy_uev):
    return sum(branch_rates(energy_uev))


def levels(ez, ev=valley_split, m=coupling, m_parallel=0.0):
    """Diagonalize four levels; return ground, spin-like, valley-like states."""
    ham = (0.5 * ev * tau_z + 0.5 * ez * sigma_z
           + m * np.kron(pauli_y, pauli_x)
           + m_parallel * np.kron(pauli_y, pauli_z))
    energy, vec = np.linalg.eigh(ham)
    spin = [np.vdot(vec[:, k], sigma_z @ vec[:, k]).real for k in (1, 2)]
    s, v = (1, 2) if spin[0] > spin[1] else (2, 1)
    return (energy[s] - energy[0], energy[v] - energy[0],
            vec[:, 0], vec[:, s], vec[:, v])


def spin_weight(ez, **kw):
    _, _, ground, spin_like, _ = levels(ez, **kw)
    return abs(np.vdot(ground, tau_x @ spin_like))**2


def spin_rate(ez, **kw):
    return spin_weight(ez, **kw) * valley_rate(levels(ez, **kw)[0])


# --- Time reversal: which spin-dependent operators are allowed?
reversal = np.kron(one, 1j * pauli_y)
matrices = {"1": one, "x": pauli_x, "y": pauli_y, "z": pauli_z}
allowed = set()
for a, valley_op in matrices.items():
    for b, spin_op in matrices.items():
        op = np.kron(valley_op, spin_op)
        if b != "1" and np.allclose(reversal @ op.conj() @ reversal.conj().T, op):
            allowed.add(a + b)
assert allowed == {"yx", "yy", "yz"}

# --- Mixing angles and energies against diagonalization, weak and strong M
for m in (coupling, 20.0):
    for ez in (30.0, 200.0, 299.9, 300.05, 330.0, 600.0):
        delta, total = ez - valley_split, ez + valley_split
        alpha = 0.5 * np.arctan(2 * m / delta)
        beta = 0.5 * np.arctan(2 * m / total)
        e_s, e_v, ground, s_state, v_state = levels(ez, m=m)
        assert np.isclose(spin_weight(ez, m=m), np.sin(alpha + beta)**2,
                          rtol=1e-6, atol=1e-14)
        e_formula = 0.5 * (np.hypot(total, 2 * m)
                           + np.sign(delta) * np.hypot(delta, 2 * m))
        assert np.isclose(e_s, e_formula, rtol=1e-10)
        assert abs(np.vdot(ground, tau_z @ s_state)) < 1e-10
        assert np.isclose(abs(np.vdot(v_state, tau_z @ s_state))**2,
                          np.sin(2 * alpha)**2, rtol=1e-6, atol=1e-14)

# --- Phonon rate from an explicit sum over plane waves in a periodic box.
# The energy delta function is a Gaussian of relative width 0.04; the closed
# form, proportional to E^5, is averaged over the same Gaussian.
shell, rel_width = 25, 0.04
axis = np.arange(-32, 33)
nx, ny, nz = np.meshgrid(axis, axis, axis, indexing="ij")
n_len = np.sqrt(nx**2 + ny**2 + nz**2).ravel()
keep = n_len > 0
n_len = n_len[keep]
unit = np.stack([c.ravel()[keep] for c in (nx, ny, nz)], axis=1) / n_len[:, None]
strain_diag = np.array([xi_d, xi_d, xi_d + xi_u])
force = unit * strain_diag
longitudinal = np.sum(unit * force, axis=1)**2
transverse = np.sum(force**2, axis=1) - longitudinal
energy_J = valley_split * UEV
box_rates = []
for speed, potential_sq in ((speed_L, longitudinal), (speed_T, transverse)):
    dq = energy_J / (hbar * speed) / shell
    volume = (2 * np.pi / dq)**3
    q = dq * n_len
    omega = speed * q
    width = rel_width * energy_J
    delta_fn = np.exp(-0.5 * ((hbar * omega - energy_J) / width)**2)
    delta_fn /= np.sqrt(2 * np.pi) * width
    element_sq = (hbar / (2 * density * volume * omega) * q**2 * potential_sq
                  * (q * unit[:, 0] * dipole)**2)
    box_rates.append(2 * np.pi / hbar * np.sum(element_sq * delta_fn))
gauss_mean = 1 + 10 * rel_width**2 + 15 * rel_width**4
assert np.allclose(box_rates, np.array(branch_rates(valley_split)) * gauss_mean,
                   rtol=1e-5)


def elastic_rate(c11, c12, c44, direction=(1, 0, 0), radius=0.0):
    """Valley rate with modes from the elastic wave equation of a cubic solid."""
    cos_t, w_t = np.polynomial.legendre.leggauss(40)
    phi = (np.arange(80) + 0.5) * 2 * np.pi / 80
    ct, ph = np.meshgrid(cos_t, phi, indexing="ij")
    weight = (w_t[:, None] * np.ones(80) * 2 * np.pi / 80).ravel()
    st = np.sqrt(1 - ct**2)
    n = np.stack([(st * np.cos(ph)).ravel(), (st * np.sin(ph)).ravel(),
                  ct.ravel()], axis=1)
    wave = (c12 + c44) * n[:, :, None] * n[:, None, :] + c44 * np.eye(3)
    for i in range(3):
        wave[:, i, i] += (c11 - c12 - 2 * c44) * n[:, i]**2
    eig, pol = np.linalg.eigh(wave)
    speed = np.sqrt(eig / density)
    potential = np.einsum("ki,kim->km", n * strain_diag, pol)
    q_plane_sq = (energy_J / (hbar * speed))**2 * (1 - n[:, 2]**2)[:, None]
    form = np.exp(-0.5 * q_plane_sq * radius**2)
    r_vec = dipole * np.array(direction) / np.linalg.norm(direction)
    integrand = np.sum(potential**2 / speed**7 * form, axis=1) * (n @ r_vec)**2
    return (energy_J**5 / (8 * np.pi**2 * density * hbar**6)
            * np.sum(weight * integrand))


iso = (density * speed_L**2, density * (speed_L**2 - 2 * speed_T**2),
       density * speed_T**2)
gamma_v = valley_rate(valley_split)
assert np.isclose(elastic_rate(*iso), gamma_v, rtol=1e-8)

# --- Shape of the peak from the diagonalized levels
tiny = 1e-4 * coupling
below, above = spin_rate(valley_split - tiny), spin_rate(valley_split + tiny)
peak = gamma_v / 2
assert np.isclose(0.5 * (below + above), peak, rtol=1e-3)
step = (above - below) / (above + below)
assert np.isclose(step, 6 * coupling / valley_split, rtol=0.01)


def half_height(delta):
    return spin_rate(valley_split + delta) - peak / 2


left = brentq(half_height, -10 * coupling, -tiny)
right = brentq(half_height, tiny, 10 * coupling)
fwhm = right - left
assert np.isclose(fwhm, 4 * coupling / np.sqrt(3), rtol=2e-3)
for delta in (-4 * coupling, -coupling, coupling, 4 * coupling):
    near = peak * (1 - abs(delta) / np.hypot(delta, 2 * coupling))
    assert np.isclose(spin_rate(valley_split + delta), near, rtol=0.01)

# --- Wings, low-field law and the minimum above the peak
for ratio in (0.1, 0.5, 0.9, 1.1, 2.0):
    ez = ratio * valley_split
    wing = 4 * coupling**2 * ez**2 / (ez**2 - valley_split**2)**2
    assert np.isclose(spin_weight(ez), wing, rtol=1e-4)
exponent = np.log2(spin_rate(0.02 * valley_split) / spin_rate(0.01 * valley_split))
assert abs(exponent - 7) < 3e-3
minimum = minimize_scalar(lambda x: np.log(spin_rate(x * valley_split)),
                          bounds=(1.2, 2.2), method="bounded",
                          options={"xatol": 1e-7})
assert abs(minimum.x - np.sqrt(7 / 3)) < 1e-3
assert spin_rate(1.2 * valley_split) > np.exp(minimum.fun)

# --- No peak without spin-orbit coupling
assert spin_rate(valley_split - 0.01, m=0.0) < 1e-12 * peak

# --- Damped dynamics of the two excited states
linewidth = hbar * gamma_v / UEV        # micro-eV


def damped(delta, m):
    return np.array([[delta, m], [m, -0.5j * linewidth]])


def decay_rates(delta, m):
    return np.sort(-2 * np.linalg.eigvals(damped(delta, m)).imag) * UEV / hbar


assert coupling > linewidth / 4
assert np.allclose(decay_rates(0.0, coupling), gamma_v / 2, rtol=1e-8)
weak = linewidth / 40
slow = 4 * (weak * UEV)**2 / (hbar**2 * gamma_v)
assert np.isclose(decay_rates(0.0, weak)[0], slow, rtol=5e-3)
detuned = 3 * coupling
share = 0.5 * (1 - detuned / np.hypot(detuned, 2 * coupling))
assert np.isclose(decay_rates(detuned, coupling)[0], share * gamma_v, rtol=5e-3)
time = 2 / gamma_v
amplitude = expm(-1j * damped(0.0, coupling) * UEV * time / hbar)[:, 0]
survival = np.sum(abs(amplitude)**2)
assert abs(survival - np.exp(-1)) < 0.02

# --- Sizes of neglected effects
finite_ratio = elastic_rate(*iso, radius=dot_radius) / gamma_v
cubic = (166e9, 64e9, 80e9)             # Pa, rough values for silicon
cubic_100 = elastic_rate(*cubic) / gamma_v
cubic_110 = elastic_rate(*cubic, direction=(1, 1, 0)) / gamma_v
# Normal-incidence TA reflection at the oxide. Such a wave does not couple to
# the valley transition here, so this number does not size the oxide's effect
# on the rate, which can be a factor of two or more.
z_si, z_ox = density * speed_T, 2200.0 * 3750.0
reflection = (z_si - z_ox) / (z_si + z_ox)
probe = valley_split - coupling
parallel_change = spin_rate(probe, m_parallel=coupling) / spin_rate(probe) - 1
jitter = 0.01                           # micro-eV rms
averaged = 2 * quad(lambda x: (1 - x / np.hypot(x, 2 * coupling))
                    * np.exp(-0.5 * (x / jitter)**2)
                    / (np.sqrt(2 * np.pi) * jitter), 0, 10 * jitter)[0]


def doublet_rate(ez):
    e_s, e_v, _, s_state, v_state = levels(ez)
    return (abs(np.vdot(v_state, tau_z @ s_state))**2
            * valley_rate(abs(e_s - e_v)), abs(e_s - e_v))


inner_peak, gap = doublet_rate(valley_split + tiny)
inner_peak *= 2 * bose(gap, temperature) + 1
min_rate = np.exp(minimum.fun)
inner_min = doublet_rate(minimum.x * valley_split)[0] / min_rate

# Higher orbitals: harmonic dot with a linear spin-orbit term k * sigma_x
mass = 0.19 * const.m_e
orbital = hbar**2 / (mass * dot_radius**2) / UEV
rashba = 10.0                           # micro-eV nm
radius_nm = dot_radius * 1e9
lower = np.diag(np.sqrt(np.arange(1, 8)), 1)
position = radius_nm * (lower + lower.T) / np.sqrt(2)
wavenumber = (lower - lower.T) / (1j * np.sqrt(2) * radius_nm)
ham_orb = (np.kron(orbital * np.diag(np.arange(8)), one)
           + 0.5 * valley_split * np.kron(np.eye(8), pauli_z)
           + rashba * np.kron(wavenumber, pauli_x))
vec_orb = np.linalg.eigh(ham_orb)[1]
flip_dipole = abs(np.vdot(vec_orb[:, 0], np.kron(position, one) @ vec_orb[:, 1]))
assert np.isclose(flip_dipole, rashba * valley_split
                  / (orbital**2 - valley_split**2), rtol=1e-3)
orbital_ratio = 2 * (flip_dipole * 1e-9 / dipole)**2

# Gate noise: resistance R, voltage dropped over length L, zero temperature
resistance, gate_length = 50.0, 100e-9
johnson = ((q_e * dipole / gate_length)**2 * 2 * energy_J * resistance / hbar**2)

field = energy_J / (g_factor * MU_B)
la_rate, ta_rate = branch_rates(valley_split)

print(f"valley splitting Ev = {valley_split:.0f} micro-eV")
print(f"spin-valley coupling M = {coupling:.3f} micro-eV")
print(f"intervalley dipole r = {dipole*1e9:.1f} nm")
print(f"dot radius = {dot_radius*1e9:.1f} nm")
print(f"g factor = {g_factor:.1f}")
print(f"temperature = {temperature:.1f} K")
print(f"density = {density:.0f} kg/m^3")
print(f"sound speeds LA, TA = {speed_L:.0f}, {speed_T:.0f} m/s")
print(f"potentials Xi_d, Xi_u = {xi_d/q_e:.1f}, {xi_u/q_e:.1f} eV")
print(f"resonance field = {field:.3f} T")
print(f"minimum gap 2M = {2*coupling:.3f} micro-eV")
print(f"LA part of valley rate = {la_rate:.3e} 1/s")
print(f"TA part of valley rate = {ta_rate:.3e} 1/s")
print(f"valley rate Gamma_v(Ev) = {gamma_v:.3e} 1/s")
print(f"box sum / averaged formula = {sum(box_rates)/(gamma_v*gauss_mean):.6f}")
print(f"peak spin rate = {peak:.3e} 1/s")
print(f"T1 at peak = {1e6/peak:.3f} microseconds")
print(f"rate just below resonance = {below:.4e} 1/s")
print(f"rate just above resonance = {above:.4e} 1/s")
print(f"step, difference/sum = {step:.3e}")
print(f"full width = {fwhm:.4f} micro-eV")
print(f"full width in field = {fwhm*UEV/(g_factor*MU_B)*1e3:.3f} mT")
for ratio in (0.5, 0.9, 1.1, 2.0):
    print(f"spin rate at Ez/Ev = {ratio:.1f}: "
          f"{spin_rate(ratio*valley_split):.3e} 1/s")
print(f"minimum above peak at Ez/Ev = {minimum.x:.4f}")
print(f"spin rate at minimum = {min_rate:.3e} 1/s")
print(f"low-field power of B = {exponent:.3f}")
print(f"hbar*Gamma_v/4 = {linewidth/4:.5f} micro-eV")
print(f"excited population at 2/Gamma_v = {survival:.4f}")
print(f"finite-size rate / dipole rate = {finite_ratio:.3f}")
print(f"cubic / isotropic rate, r on [100] = {cubic_100:.3f}")
print(f"cubic / isotropic rate, r on [110] = {cubic_110:.3f}")
print(f"normal-incidence TA reflection (uncoupled wave) = {reflection:.3f}")
print(f"change from longitudinal coupling = {parallel_change:.1e}")
print(f"detuning jitter rms = {jitter:.3f} micro-eV")
print(f"jitter-averaged peak / peak = {averaged:.3f}")
print(f"phonon number at Ev, 0.1 K = {bose(valley_split, temperature):.1e}")
print(f"phonon number at Ev, 1 K = {bose(valley_split, 1.0):.4f}")
print(f"phonon emission + absorption in doublet at peak = {inner_peak:.1e} 1/s")
print(f"inner decay / spin rate at minimum = {inner_min:.1e}")
print(f"orbital spacing = {orbital*1e-3:.2f} meV")
print(f"linear spin-orbit strength = {rashba:.1f} micro-eV nm")
print(f"orbital-path rate / peak rate = {orbital_ratio:.1e}")
print(f"gate resistance = {resistance:.0f} ohm")
print(f"gate length = {gate_length*1e9:.0f} nm")
print(f"Johnson-noise valley rate = {johnson:.2e} 1/s")
print("success")
```

Running it gives:

```
valley splitting Ev = 300 micro-eV
spin-valley coupling M = 0.050 micro-eV
intervalley dipole r = 1.0 nm
dot radius = 8.0 nm
g factor = 2.0
temperature = 0.1 K
density = 2330 kg/m^3
sound speeds LA, TA = 9000, 5400 m/s
potentials Xi_d, Xi_u = 5.0, 9.0 eV
resonance field = 2.591 T
minimum gap 2M = 0.100 micro-eV
LA part of valley rate = 1.138e+06 1/s
TA part of valley rate = 7.537e+06 1/s
valley rate Gamma_v(Ev) = 8.675e+06 1/s
box sum / averaged formula = 1.000000
peak spin rate = 4.338e+06 1/s
T1 at peak = 0.231 microseconds
rate just below resonance = 4.3330e+06 1/s
rate just above resonance = 4.3416e+06 1/s
step, difference/sum = 1.000e-03
full width = 0.1155 micro-eV
full width in field = 0.997 mT
spin rate at Ez/Ev = 0.5: 1.339e-02 1/s
spin rate at Ez/Ev = 0.9: 1.277e+01 1/s
spin rate at Ez/Ev = 1.1: 4.259e+01 1/s
spin rate at Ez/Ev = 2.0: 1.371e+01 1/s
minimum above peak at Ez/Ev = 1.5275
spin rate at minimum = 1.052e+01 1/s
low-field power of B = 7.001
hbar*Gamma_v/4 = 0.00143 micro-eV
excited population at 2/Gamma_v = 0.3638
finite-size rate / dipole rate = 0.871
cubic / isotropic rate, r on [100] = 1.498
cubic / isotropic rate, r on [110] = 1.498
normal-incidence TA reflection (uncoupled wave) = 0.208
change from longitudinal coupling = -2.2e-04
detuning jitter rms = 0.010 micro-eV
jitter-averaged peak / peak = 0.921
phonon number at Ev, 0.1 K = 7.6e-16
phonon number at Ev, 1 K = 0.0317
phonon emission + absorption in doublet at peak = 6.2e-09 1/s
inner decay / spin rate at minimum = 1.3e-02
orbital spacing = 6.27 meV
linear spin-orbit strength = 10.0 micro-eV nm
orbital-path rate / peak rate = 1.2e-08
gate resistance = 50 ohm
gate length = 100 nm
Johnson-noise valley rate = 1.11e+06 1/s
success
```
